# Why dilation narrows germanium's direct gap in an sp tight-binding model

**Q:** I grow germanium films on silicon. They end up under tension, and their direct absorption edge moves to longer wavelength. Part of this is put down to the larger volume per atom. Why should moving the atoms apart narrow the gap? Isolated germanium atoms have s and p levels several electronvolts apart, so I would expect the gap to open towards that separation.

**A:** The expectation assumes that the lower edge of the gap comes from the atomic s level and the upper edge from the p level. We should check that by finding the zone-centre levels.

Take one s orbital and three p orbitals on each of the two atoms, A and B, in the primitive cell. Treat them as orthonormal, with on-site energies $E_s$ and $E_p$, and let

$$D=E_p-E_s>0 .$$

Keep hopping between nearest neighbours only, and leave out spin for now. Let $\mathbf n$ be the unit vector from an A atom to a neighbouring B atom. The s-s hopping is $V_{ss}<0$. A p orbital along axis $i$ has a component $n_i$ along the bond, and the rest of it is perpendicular. Two p orbitals along the bond are coupled by $V_\sigma$, and two parallel ones perpendicular to it by $V_\pi$. Hence

$$\langle p_i^A|H|p_j^B\rangle=V_\sigma n_in_j+V_\pi(\delta_{ij}-n_in_j).$$

The s-p elements are $\langle s^A|H|p_i^B\rangle=V_{sp}n_i$ and $\langle p_i^A|H|s^B\rangle=-V_{sp}n_i$. The sign changes because a p orbital is odd.

**Q:** Each atom has four neighbours in different directions. Doesn't that mix s and p thoroughly?

**A:** At a general wavevector it does. At the zone centre the four bonds enter with equal phase, so we add their matrix elements directly. The directions are

$$\frac{(1,1,1)}{\sqrt3},\quad \frac{(1,-1,-1)}{\sqrt3},\quad \frac{(-1,1,-1)}{\sqrt3},\quad \frac{(-1,-1,1)}{\sqrt3}.$$

Each component is positive twice and negative twice, so $\sum n_i=0$ and the s-p coupling cancels. The product $n_xn_y$ takes the values $\tfrac13,-\tfrac13,-\tfrac13,\tfrac13$, which also add to zero, and the other mixed products do the same. Each square is $\tfrac13$, so

$$\sum n_in_j=\tfrac43\delta_{ij}.$$

The summed p-p coupling is therefore diagonal, with the value

$$P=4V_\pi+\tfrac43(V_\sigma-V_\pi)=\tfrac43(V_\sigma+2V_\pi).$$

The summed s-s coupling is $4V_{ss}=-S$, where $S=4|V_{ss}|$. What remains is one two-level problem for s and three identical ones for p:

$$\begin{pmatrix}E_s&-S\\-S&E_s\end{pmatrix},\qquad
\begin{pmatrix}E_p&P\\P&E_p\end{pmatrix}.$$

Acting on $(1,1)$ and $(1,-1)$, the first matrix gives $E_s-S$ and $E_s+S$. The second gives $E_p+P$ and $E_p-P$.

**Q:** For s, the state with equal signs is the lower one. For p, you say it is the state with opposite signs. Is that still a bonding state?

**A:** Yes, if $P>0$. Follow a bond from A to B. The positive lobe of the p orbital on A points towards B, while the lobe of B that faces A is its negative one. Opposite coefficients turn that facing lobe positive, so the two facing lobes agree in sign and the $\sigma$ part lowers the energy. The same choice makes the $\pi$ part unfavourable, because $V_\pi<0$. The net effect is bonding when $V_\sigma>2|V_\pi|$, which is the condition $P>0$.

I use round values in the rough regime of germanium: $V_{ss}=-1.70$ eV, $V_\sigma=2.80$ eV, $V_\pi=-0.80$ eV and $D=7.50$ eV. Then

$$S=4(1.70)=6.80\ \text{eV},\qquad P=\tfrac43(2.80-1.60)=1.60\ \text{eV}.$$

Measured from $E_s$, the levels are

- bonding s: $-6.80$ eV
- bonding p, threefold: $7.50-1.60=5.90$ eV
- antibonding s: $6.80$ eV
- antibonding p, threefold: $7.50+1.60=9.10$ eV

The cell has eight valence electrons. They fill the bonding s level and the three bonding p levels, with two spins each. The gap lies between bonding p, which is full, and antibonding s, which is empty.

**Q:** So the upper edge comes from the lower atomic level.

**A:** That is where your expectation fails. Hopping pushes the antibonding s state up by $S$ and the bonding p states down by $P$. Together these shifts exceed $D$, so the antibonding s state ends above the bonding p states, although the atomic s level lies below the atomic p level. The gap is

$$E_g=(E_s+S)-(E_p-P)=-D+A,\qquad A=S+P .$$

The atomic separation enters with a minus sign. Here $A=8.40$ eV and $E_g=8.40-7.50=0.90$ eV. Hopping holds this gap open against the atomic ordering. If all the hoppings weaken in the same proportion while $D$ stays fixed, the gap narrows.

**Q:** How does the hopping depend on the bond length?

**A:** I take every hopping to vary as $d^{-2}$, where $d$ is the bond length and $d_0$ its unstrained value. This is a premise of the model, and it can be motivated but not proved here. If a wavefunction keeps its shape while all lengths grow by a factor $r$, each derivative gains a factor $1/r$. The kinetic energy contains two derivatives and scales as $r^{-2}$. The natural energy is $\hbar^2/(md_0^2)$, which is 1.27 eV for $d_0=0.245$ nm. In this unit $V_{ss}$, $V_\sigma$ and $V_\pi$ are $-1.34$, $2.21$ and $-0.63$. They are of order one, as they should be if kinetic energy sets their size. The crystal potential need not follow the same scaling, so the exponent remains an assumption.

I also hold $D$ fixed, since it belongs to the atoms and not to the bonds. Under pure dilation the bond directions do not change, so the sums above still hold and

$$E_g(d)=-D+A\left(\frac{d_0}{d}\right)^2 .$$

Let $v=(d/d_0)^3$ be the volume ratio. Then $(d_0/d)^2=v^{-2/3}$, whose derivative with respect to $\ln v$ is $-\tfrac23v^{-2/3}$. At $v=1$,

$$\frac{dE_g}{d\ln v}=-\tfrac23A=-\tfrac23(E_g+D).$$

The last form uses $A=E_g+D$. The slope is $-\tfrac23(8.40)=-5.60$ eV per unit of $\ln v$. It is negative whenever $A>0$, which a positive gap together with $D>0$ guarantees.

**Q:** Which edge moves more?

**A:** Differentiate the two edges separately, with $E_s$ and $E_p$ fixed:

$$\frac{d(E_s+Sv^{-2/3})}{d\ln v}\bigg|_{v=1}=-\tfrac23S=-4.53\ \text{eV},$$

$$\frac{d(E_p-Pv^{-2/3})}{d\ln v}\bigg|_{v=1}=+\tfrac23P=+1.07\ \text{eV}.$$

The antibonding s level falls because it loses part of its upward push. The bonding p level rises because it loses part of its binding. The gap slope is the first minus the second, $-4.53-1.07=-5.60$ eV, and about four fifths of it comes from the s level. These edge slopes refer to fixed on-site levels and not to the vacuum level. A common shift of $E_s$ and $E_p$ would change both edges and leave the gap alone.

**Q:** A slope of 5.6 eV seems large for a gap of 0.9 eV.

**A:** It is large because the gap is a small difference between two large energies, and dilation changes only one of them. Suppose $D$ also scaled as $d^{-2}$. The whole gap would then scale that way, and its slope would be $-\tfrac23E_g=-0.60$ eV. Holding $D$ fixed makes the slope larger by $A/E_g=8.40/0.90=9.3$.

The zone-centre separation between bonding p and antibonding p shows the contrast. It is $2P=9.10-5.90=3.20$ eV, and $D$ cancels from it. Its slope is $-\tfrac23(3.20)=-2.13$ eV, so its fractional rate is $-2/3$. The fractional rate of the direct gap is $-5.60/0.90=-6.2$.

**Q:** What happens if I keep pulling the atoms apart?

**A:** In the formula, $E_g$ reaches zero when $(d/d_0)^2=A/D=1.12$, a bond stretch of about 6 %. Beyond that the antibonding s level lies below the bonding p levels, and $E_g$ is a signed level difference, no longer the gap between filled and empty states. As $d\to\infty$ it tends to $-D$. Your atomic separation does appear in this limit, but with the order of the two levels reversed. A 6 % stretch is far outside the range where I would trust the model for germanium. The limit serves to show where the trend leads.

**Q:** My film is not dilated equally in all directions. It is stretched in the plane by about 0.2 %.

**A:** Then we first find its volume change. For a (001) film the top surface is free, so the normal stress vanishes:

$$C_{11}\varepsilon_{zz}+2C_{12}\varepsilon_\parallel=0 .$$

With a rough ratio $C_{12}/C_{11}=0.37$, this gives $\varepsilon_{zz}=-2(0.37)(0.20\,\%)=-0.148\,\%$. To first order the volume change is

$$2\varepsilon_\parallel+\varepsilon_{zz}=0.400\,\%-0.148\,\%=0.252\,\% .$$

A pure dilation of this size shifts the gap by $-5.60\times0.00252$ eV $=-14.1$ meV. The antibonding s level falls by 11.4 meV and the bonding p level rises by 2.7 meV. The next term of the expansion $v^{-2/3}=1-\tfrac23x+\tfrac59x^2+\dots$, with $x=v-1$, adds $\tfrac59Ax^2=0.03$ meV. The linear law is therefore ample at this strain.

**Q:** Before you convert that to a wavelength, what about spin-orbit coupling? It is not small in germanium.

**A:** It moves the valence edge by a constant. On each p shell write the coupling as $\tfrac23\Delta\,\mathbf L\cdot\mathbf S$, with the angular momenta in units of $\hbar$. From $\mathbf J=\mathbf L+\mathbf S$,

$$\mathbf L\cdot\mathbf S=\tfrac12\left[j(j+1)-2-\tfrac34\right],$$

which is $\tfrac12$ for $j=\tfrac32$ and $-1$ for $j=\tfrac12$. The energies are $+\Delta/3$ and $-2\Delta/3$, so $\Delta$ is the full splitting. The coupling is the same on both atoms. It therefore preserves the relative sign between them and does not mix bonding with antibonding states. The s levels have $L=0$ and stay where they are.

With a rough $\Delta=0.30$ eV the valence edge rises by 0.10 eV, and the edge gap is $0.90-0.10=0.80$ eV. If $\Delta$ does not change with volume, the dilation shift is the same as before. The edge gap goes from 0.8000 to 0.7859 eV. Wavelength is inversely proportional to photon energy, so the direct edge moves from 1550 nm to $1550\times0.8000/0.7859=1578$ nm.

**Q:** And the part of the strain that changes the shape but not the volume?

**A:** In this model it is nearly as important as the dilation part. With the rough measured coefficients quoted further below, it is about a third to a half of that part. All four bonds of the strained film still have equal lengths, because each has the same squared components. A change of shape at fixed volume leaves that length unchanged to first order, but it turns the bonds. Let $e=\varepsilon_{zz}-\varepsilon_\parallel$. The strain along $z$ exceeds the mean strain by $\tfrac23e$, and the in-plane strain falls short of it by $\tfrac13e$. Each squared direction component starts at $\tfrac13$ and changes by $\tfrac13$ times twice the excess strain:

$$\delta n_z^2=\tfrac49e,\qquad \delta n_x^2=\delta n_y^2=-\tfrac29e .$$

The summed coupling for $p_i$ is $4[V_\pi+(V_\sigma-V_\pi)n_i^2]$, and it enters the bonding level with a minus sign. Hence

$$\delta E_z=-\tfrac{16}{9}(V_\sigma-V_\pi)e=2be,\qquad \delta E_{x,y}=-be,$$

$$b=-\tfrac89(V_\sigma-V_\pi)=-\tfrac89(3.60)=-3.20\ \text{eV}.$$

The cancellation of the s-p coupling survives, since it depends on signs alone.

Now restore spin-orbit coupling. Of the $j=\tfrac32$ states, the heavy-hole pair contains only $p_x$ and $p_y$ and shifts by $-be$. The light-hole pair has weight $\tfrac23$ on $p_z$ and shifts by $\tfrac23(2be)+\tfrac13(-be)=be$. In the film $e=-0.348\,\%$, so $be=+11.1$ meV. The light-hole level rises and becomes the valence edge.

There is a small second-order addition. The split-off state has the complementary weights, $\tfrac13$ on $p_z$ and $\tfrac23$ on the in-plane orbitals. The strain couples it to the light-hole state with magnitude

$$\sqrt{\tfrac23\cdot\tfrac13}\;|\delta E_z-\delta E_x|=\tfrac{\sqrt2}{3}\,|3be|=\sqrt2\,|be| .$$

The two are about $\Delta$ apart, so the upper one is pushed up by $2(be)^2/\Delta=0.8$ meV. The sum, 11.9 meV, agrees with diagonalization of the full sixteen-state Hamiltonian for these parameters.

**Q:** So what edge does the model give for the film?

**A:** Dilation gives $-14.1$ meV and shear $-11.9$ meV, together $-26.0$ meV. The edge gap is 0.774 eV, or 1602 nm. This onset is weak for light at normal incidence, which is polarized in the plane. The light-hole state has a weight of only about 0.14 on each in-plane p orbital, against 0.50 for the heavy-hole state, so its squared coupling to the s level is about 0.3 times as large. The heavy-hole level lies 23 meV below the light-hole level, which is close to $k_BT=26$ meV at 300 K. Direct transitions from heavy holes start at about $0.774+0.023=0.797$ eV, near the unstrained edge, because for them the shear part has the opposite sign, $+11.1$ meV, and with these model parameters it nearly cancels the dilation part. If you want to isolate the dilation effect, hydrostatic pressure on a free crystal is the cleaner experiment, since it has no shear part. It applies the same law with the opposite sign of volume change. A film held by a thick silicon substrate would still be sheared somewhat under pressure, because silicon is less compressible than germanium.

**Q:** How far should I trust these numbers for real germanium?

**A:** The unstrained edge gap, the spin-orbit splitting and a thermal strain near 0.2 % are all in the range of real films. The slope is less good. A rough measured value for the direct gap is $-9$ eV, so the model gives 0.62 of it. With that slope the dilation part for your film would be $-9\times0.00252$ eV, about $-23$ meV instead of $-14$ meV. The shear coefficient errs the other way: measured values of $b$ are roughly $-2$ to $-3$ eV. The near-cancellation for heavy holes is therefore an accident of the model's parameters. With the measured coefficients their shear part is about $+7$ to $+10$ meV against $-23$ meV from dilation, so their edge also moves down, by roughly 15 meV. The lowest gap of germanium is also an indirect one, so weak absorption exists below the direct edge that we have calculated. Whether the model has this feature depends on $V_{sp}$, which drops out at the zone centre. With the value $V_{sp}=2.40$ eV used in the numerical output, the lowest conduction level lies at the zone centre, about 1.45 eV below the level at the L point. With $V_{sp}=1.6$ eV the minimum would lie at L, and none of the zone-centre results would change.

**Q:** Which assumption is responsible for the weak slope?

**A:** The model cannot decide that, but it can say how large a correction is needed. Let the hopping vary as $d^{-\eta}$, and let $D$ change by $g$ per unit of $\ln v$. Then $E_g=-D(v)+Av^{-\eta/3}$, and at $v=1$

$$\frac{dE_g}{d\ln v}=-\frac{\eta}{3}A-g .$$

With $g=0$, a slope of $-9$ eV needs $\eta=3(9)/8.40=3.2$. With $\eta=2$, it needs $g=9-5.60=3.4$ eV. Either change would do, as would a mixture, and orbitals or neighbours left out of the basis may contribute as well. The formula also shows when the sign of the effect would fail. For $\eta=2$ the gap still shrinks on dilation as long as $g>-5.60$ eV. To reverse the trend, the atomic splitting would have to fall faster than about $d^{-2.24}$, since $3(5.60)/7.50=2.24$. That is only slightly steeper than the $d^{-2}$ assumed for the hopping. If $D$ also followed $d^{-2}$, the gap would still shrink on dilation, with the slope of $-0.60$ eV found earlier. With these parameters the slope stays negative for exponents of $D$ between 2 and 2.24, and it changes sign only beyond 2.24.

**Q:** My devices also run warm. Can I treat heating as one more dilation?

**A:** Only in part. For 50 K of heating and a rough linear expansion of $5.9\times10^{-6}$ per kelvin, an unconstrained crystal grows in volume by $3(5.9\times10^{-6})(50)=0.089\,\%$. The model then gives a gap shift of $-5.0$ meV. A rough measured rate of $-0.4$ meV/K gives $-20$ meV in total. Even with the slope of $-9$ eV, expansion would supply only about $-8$ meV. The remainder needs something absent from a static lattice, namely the effect of atomic vibrations on the electron levels. A temperature shift should therefore not be converted into a volume change with the slope derived here.

These figures are for a free crystal. A film held by a thick silicon substrate expands less in the plane, because silicon expands less than germanium, and its tension relaxes slightly on heating. Take a rough linear expansion of $2.6\times10^{-6}$ per kelvin for silicon. In this model the volume part of the shift then drops to about $-3.8$ meV. The relaxing tension adds about $+1.1$ meV for the light-hole edge, for a total of $-2.7$ meV, but about $-0.9$ meV for the heavy-hole edge, for a total of $-4.7$ meV. The numerical output below lists the main values used in this exchange.

## Numbers as computed

```
bond length d0: 0.245 nm
s-s hopping Vss: -1.70 eV
s-p hopping Vsp: 2.40 eV
p-p sigma hopping: 2.80 eV
p-p pi hopping: -0.80 eV
on-site splitting D: 7.50 eV
kinetic scale hbar^2/(m d0^2): 1.27 eV
Vss / kinetic scale: -1.34
p-p sigma / kinetic scale: 2.21
p-p pi / kinetic scale: -0.63
bonding s level (from Es): -6.80 eV
bonding p level (from Es): 5.90 eV
antibonding s level (from Es): 6.80 eV
antibonding p level (from Es): 9.10 eV
hopping sum A: 8.40 eV
gap Eg without spin-orbit: 0.90 eV
antibonding s slope per ln(volume): -4.53 eV
bonding p slope per ln(volume): 1.07 eV
gap slope per ln(volume): -5.60 eV
gap slope if D also scaled: -0.60 eV
amplification A/Eg: 9.3
film in-plane strain: 0.20 %
elastic ratio C12/C11 (rough): 0.37
film out-of-plane strain: -0.148 %
film volume change: 0.252 %
antibonding s shift, dilation: -11.39 meV
bonding p shift, dilation: 2.68 meV
gap shift, dilation: -14.07 meV
gap shift, linear law: -14.10 meV
curvature part of gap shift: 0.030 meV
spin-orbit splitting (rough): 0.30 eV
edge gap, unstrained: 0.8000 eV
edge gap, dilation only: 0.7859 eV
edge wavelength, unstrained: 1550 nm
edge wavelength, dilation only: 1578 nm
shear coefficient b of model: -3.20 eV
extra edge-gap shift from shear: -11.94 meV
light-heavy hole splitting in film: 23.0 meV
p_z weight of film valence edge: 0.71
edge gap, dilation and shear: 0.7740 eV
edge wavelength, dilation and shear: 1602 nm
thermal energy kT at 300 K: 25.9 meV
heating considered: 50 K
linear expansion (rough): 5.9 1e-6/K
thermal gap rate (rough): -0.4 meV/K
gap shift on heating, expansion part: -5.0 meV
gap shift on heating, total (rough): -20 meV
measured gap slope (rough): -9 eV
model slope / rough measured slope: 0.62
exponent that would match it: 3.2
or drift of D per ln(volume): 3.4 eV
```
